**The line under comment.** An impurity of mass $m$, bound to host atoms of mass $M$, vibrates at the angular frequency
$$\omega^2=k\left(\frac1m+\frac1{\chi M}\right).$$
The comments derive $k$ and $\chi$ for carbon on an arsenic site of GaAs, then the effect of mixed gallium isotopes, and for a single bond the anharmonic isotope ratio. Wavenumbers are $\tilde\nu=\omega/(2\pi c)$.

### On "bound to": what the springs are

The impurity sits at the origin. Its four Ga neighbours, of masses $M_i$, lie along the unit vectors
$$\mathbf n_i=\tfrac1{\sqrt3}(1,1,1),\ \tfrac1{\sqrt3}(1,-1,-1),\ \tfrac1{\sqrt3}(-1,1,-1),\ \tfrac1{\sqrt3}(-1,-1,1).$$
Hence $\mathbf n_i\cdot\mathbf n_j=-1/3$ for $i\neq j$, and $\sum_i\mathbf n_i\mathbf n_i^{T}=\tfrac43\mathbf 1$.

The model has one force constant $f$, for bond stretching. Bending forces and springs from the neighbours to the rest of the crystal are left out. With displacements $\mathbf u_0$ and $\mathbf u_i$, the energy is
$$V=\frac f2\sum_i s_i^2,\qquad s_i=\mathbf n_i\cdot(\mathbf u_i-\mathbf u_0).$$
Newton's equations are
$$M_i\ddot{\mathbf u}_i=-f s_i\mathbf n_i,\qquad m\ddot{\mathbf u}_0=f\sum_j s_j\mathbf n_j .$$
Projecting their difference on $\mathbf n_i$ gives a closed set for the four stretches:
$$\ddot s_i=-\sum_j D_{ij}s_j,\qquad D_{ij}=f\left(\frac{\delta_{ij}}{M_i}+\frac{\mathbf n_i\cdot\mathbf n_j}{m}\right).$$
The eigenvalues of $D$ are $\lambda=\omega^2$.

### On $\chi$: where the factor comes from

The matrix of scalar products is $\tfrac43\delta_{ij}-\tfrac13$. It multiplies every vector with $\sum_i s_i=0$ by $4/3$ and sends $(1,1,1,1)$ to zero. For equal masses $M$ the eigenvalues are therefore
$$\lambda=f\left(\frac4{3m}+\frac1M\right)\ \text{(three times)},\qquad \lambda=\frac fM\ \text{(once)}.$$
In the single mode the impurity is at rest, since $\sum_j\mathbf n_j=0$. The triplet moves it, and comparison with the opening line gives
$$k=\tfrac43 f,\qquad \chi=\tfrac43 .$$
This $k$ is the restoring constant of the impurity when its neighbours are held fixed, because then $m\ddot{\mathbf u}_0=-f\sum_i\mathbf n_i(\mathbf n_i\cdot\mathbf u_0)=-\tfrac43f\mathbf u_0$. For an impurity with one neighbour, $D$ is the single number $f(1/m+1/M)$, so that $k=f$ and $\chi=1$.

### On the H/D ratio: two reasons for a value below $\sqrt2$

Take hydrogen on one bond to a host atom, moving along the bond, so that $\chi=1$. The relative coordinate $r$ has the reduced mass $\mu$, with $1/\mu=1/m+1/M$. In the Born–Oppenheimer approximation both isotopes share the potential
$$V=\tfrac12kr^2+\alpha r^3+\beta r^4 .$$
Let $\omega=\sqrt{k/\mu}$ and $\ell^2=\hbar/(2\mu\omega)$. The quartic term in first order shifts level $v$ by $\beta\ell^4(6v^2+6v+3)$.

The cubic term acts in second order. The squared matrix elements of $(r/\ell)^3$ from $v$ to $v+3$, $v-3$, $v+1$ and $v-1$ are $(v+1)(v+2)(v+3)$, $v(v-1)(v-2)$, $9(v+1)^3$ and $9v^3$. Divided by the energy differences $-3\hbar\omega$, $3\hbar\omega$, $-\hbar\omega$ and $\hbar\omega$, they add up to the shift
$$-\frac{\alpha^2\ell^6}{\hbar\omega}\,(30v^2+30v+11).$$
Both shifts depend on $v$ through $v^2+v$, which rises by 2 from $v=0$ to $v=1$. With $\mu\omega^2=k$ the transition frequency becomes
$$\omega_{01}=\sqrt{\frac k\mu}-\frac B\mu,\qquad B=\hbar\left(\frac{15\alpha^2}{2k^2}-\frac{3\beta}{k}\right).$$
In the convention $E_v/\hbar=\omega_e(v+\tfrac12)-\omega_ex_e(v+\tfrac12)^2+\text{const}$, this means $2\omega_ex_e=B/\mu$. The anharmonic term thus scales as $1/\mu$, the harmonic one as $1/\sqrt\mu$.

Let $B>0$, that is $5\alpha^2>2k\beta$, and let both transition frequencies be positive. With $b=B/\sqrt k$,
$$\frac{\omega_{01}^{\rm H}}{\omega_{01}^{\rm D}}=\sqrt{\frac{\mu_{\rm D}}{\mu_{\rm H}}}\;\frac{1-b/\sqrt{\mu_{\rm H}}}{1-b/\sqrt{\mu_{\rm D}}},\qquad \frac{\mu_{\rm D}}{\mu_{\rm H}}=\frac{m_{\rm D}}{m_{\rm H}}\,\frac{m_{\rm H}+M}{m_{\rm D}+M}.$$
Since $\mu_{\rm D}>\mu_{\rm H}$, the anharmonic fraction is below 1. The last mass fraction is below 1 too, and masses of 1.00783 and 2.01410 amu give $m_{\rm D}/m_{\rm H}=$ 1.9985, below 2. The ratio of frequencies is therefore below $\sqrt2$.

### On host isotopes: configurations are not lines

Return to the harmonic tetrahedron. Let $n$ of the four neighbours have the mass $M_b$ of $^{71}$Ga and the others the mass $M_a$ of $^{69}$Ga. Then
$$D=D_a+\Delta\,H,\qquad \Delta=f\left(\frac1{M_b}-\frac1{M_a}\right),$$
where $D_a$ belongs to four $^{69}$Ga atoms, and $H$ is diagonal with 1 on heavy and 0 on light neighbours. Let $\lambda_a$ and $\lambda_b=\lambda_a+\Delta$ be the triplet values for four light and four heavy neighbours.

The space $\sum_is_i=0$ has a basis in which $H$ is diagonal:

- Vectors that live on the heavy sites and sum to zero. There are $n-1$ of them for $n\ge1$, with $H=1$. They are eigenvectors of the full $D$, with $\lambda=\lambda_b$.
- Vectors that live on the light sites and sum to zero. There are $3-n$ of them for $n\le3$, with $H=0$. They are eigenvectors of the full $D$, with $\lambda=\lambda_a$.
- For $n=1,2,3$, one mixed vector with $s_i=1/n$ on heavy and $s_i=-1/(4-n)$ on light sites.

The mixed vector has the heavy-site weight
$$\eta=\frac{1/n}{1/n+1/(4-n)}=\frac{4-n}4 .$$
First-order perturbation theory then gives $\lambda=\lambda_a+\eta\Delta$ for it. In second order it couples to the mode $(1,1,1,1)/2$, which lies lower by $4f/(3m)$. The matrix element is $\Delta\sqrt{n(4-n)}/4$, so the second-order term is
$$\delta_2=\frac{n(4-n)}{16}\,\frac{3m\Delta^2}{4f}.$$

Without $\delta_2$, all modes derived from the triplet fall on five positions, $\eta=0,\tfrac14,\tfrac12,\tfrac34,1$:
$$\tilde\nu_\eta=\tilde\nu_a\sqrt{1+\eta\frac{\Delta}{\lambda_a}},\qquad \frac\Delta{\lambda_a}=-\frac{M_b-M_a}{M_b}\,\frac{m}{m+\chi M_a}.$$

The mean of $\eta$ over the three modes of one configuration is $\tfrac13\left[(n-1)+\tfrac{4-n}4\right]=\tfrac n4$ for $n=1,2,3$. It is 0 for $n=0$ and 1 for $n=4$. The opening formula with $1/M$ averaged over the neighbours thus gives the mean $\lambda$ of each configuration to first order in $\Delta$, not its separate lines.

### On the weights: binomial, then shared among modes

Let each Ga site hold $^{71}$Ga with probability $x$, independently of the others. Configuration $n$ then has the binomial weight
$$P_n=\binom4n x^n(1-x)^{4-n}.$$
Take the absorption strength of a mode as proportional to the squared impurity displacement along the light's polarisation, at fixed mode normalisation. Averaging over the equally likely arrangements with the same $n$ turns this into $|\mathbf u_0|^2/3$.

At zeroth order in $\Delta$ the equations of motion give $|\mathbf u_0|^2=f^2\,\tfrac43\sum_is_i^2/(m^2\lambda_a^2)$. The normalisation is
$$m|\mathbf u_0|^2+M_a\sum_i|\mathbf u_i|^2=\frac f{\lambda_a}\sum_is_i^2 .$$
Their quotient is the same for all three modes, so each carries one third of $P_n$. The relative strengths are
$$W_0=\frac{3P_0+2P_1+P_2}3,\quad W_{1/4}=\frac{P_3}3,\quad W_{1/2}=\frac{P_2}3,\quad W_{3/4}=\frac{P_1}3,\quad W_1=\frac{P_2+2P_3+3P_4}3 .$$

### Numerical illustration: carbon on an arsenic site

The given wavenumber of 582 cm⁻¹ is assigned to $^{12}$C with four $^{69}$Ga neighbours. The masses are 12 amu for $^{12}$C, 68.92557 amu for $^{69}$Ga and 70.92470 amu for $^{71}$Ga, and the crystal has $x=$ 0.4. From $\lambda_a=(2\pi c\tilde\nu_a)^2$ the model's force constants are $f=$ 159 N/m and $k=$ 212 N/m.

| $\eta$ | Configurations $n$ | $\tilde\nu_\eta$ (cm⁻¹) | Relative strength |
|---|---|---|---|
| 0 | 0, 1, 2 | 582.00 | 0.475 |
| 1/4 | 3 | 581.76 | 0.051 |
| 1/2 | 2 | 581.53 | 0.115 |
| 3/4 | 1 | 581.29 | 0.115 |
| 1 | 2, 3, 4 | 581.05 | 0.243 |

The pattern spans 0.948 cm⁻¹. Including $\delta_2$ moves the $n=2$ mixed line by 8.7 × 10⁻⁴ cm⁻¹. The configuration with four $^{69}$Ga atoms has the weight $P_0=$ 0.130, while the line at $\eta=0$ has the strength 0.475, because configurations with one and two heavy neighbours add to it.

Replacing $^{12}$C by $^{13}$C, of mass 13.00335 amu, at unchanged $f$ and with four $^{69}$Ga neighbours moves the line to 561.8 cm⁻¹, a harmonic shift of -20.2 cm⁻¹.